# Decay of a Sinusoidal Doping Modulation by Diffusion: verification in Python

```python
"""Decay of a sinusoidal doping modulation by diffusion.
Result under test: C = C0 + A0*exp(-t/tau)*cos(k*x),
tau = 1/(D*k^2) = L^2/(4*pi^2*D), k = 2*pi/L.
C0: mean doping, A0: initial amplitude, L: period, D: diffusivity.
For L = 20 nm and D = 1e-17 cm^2/s, tau is about 2.8 hours.
Also sized: temperature error, internal electric field, finite
migration length, end of the stack, carrier degeneracy.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import expm

# Inputs; rough material values for antimony in silicon. prefactor and
# E_act describe only diffusion by neutral vacancies; the term for
# charged vacancies, left out here, is about equally large near 1128 K.
period = 20.0                 # nm
D_cm = 1e-17                  # cm^2/s
mean = 1e18                   # cm^-3
amp0 = 5e17                   # cm^-3
prefactor = 0.2               # cm^2/s
E_act = 3.65                  # eV
n_i = 3e18                    # cm^-3, at the anneal temperature
eps_r = 11.7
N_c = 2e20                    # cm^-3, at the anneal temperature
migration = 1.0               # nm, trial value
delta_T = 10.0                # K

D = D_cm * 1e14               # nm^2/s
k = 2 * np.pi / period        # nm^-1
tau = 1 / (D * k**2)          # s

# Finite-volume diffusion: fluxes between cells on a periodic ring
cells = 200
h = period / cells
x = (np.arange(cells) + 0.5) * h
ring = np.roll(np.eye(cells), 1, axis=0)
exchange = D / h**2 * (ring + ring.T - 2 * np.eye(cells))
start = mean + amp0 * np.cos(k * x)
test_time = 10000.0           # s, chosen without use of tau
later = expm(exchange * test_time) @ start
amp_later = 2 * np.mean(later * np.cos(k * x))
tau_numeric = test_time / np.log(amp0 / amp_later)
assert abs(tau_numeric / tau - 1) < 3e-4      # grid error (k*h)^2/12
assert abs(np.mean(later) / mean - 1) < 1e-9
shape_error = later - mean - amp_later * np.cos(k * x)
assert np.max(np.abs(shape_error)) < 1e-8 * mean
assert round(tau_numeric / 3600, 1) == 2.8


def kernel_profile(depth, time, left_end=None):
    """Spread the initial profile with the Gaussian kernel."""
    sigma = np.sqrt(2 * D * time)
    low = depth - 10 * sigma
    if left_end is not None:
        low = max(low, left_end)

    def integrand(y):
        gauss = np.exp(-(depth - y)**2 / (2 * sigma**2))
        gauss /= sigma * np.sqrt(2 * np.pi)
        return (1 + amp0 / mean * np.cos(k * y)) * gauss

    value = quad(integrand, low, depth + 10 * sigma,
                 points=[depth], epsabs=1e-12, epsrel=1e-11,
                 limit=300)[0]
    return mean * value


for depth in (0.0, 3.0, 10.0):
    for time in (3600.0, tau, 2 * tau):
        formula = mean + amp0 * np.exp(-time / tau) * np.cos(k * depth)
        assert abs(kernel_profile(depth, time) / formula - 1) < 1e-8

# Temperature at which the neutral-vacancy term alone gives D, and
# effect of a temperature error. With the charged-vacancy term as well,
# D is reached nearer 1107 K.
k_B = const.k / const.e       # eV/K
T = E_act / (k_B * np.log(prefactor / D_cm))
D_hot = prefactor * np.exp(-E_act / (k_B * (T + delta_T)))
tau_hot = tau * D_cm / D_hot

# Internal field: linearized formula
carriers = np.sqrt(mean**2 + 4 * n_i**2)      # n0 + p0
n0 = (mean + carriers) / 2
eps_cm = eps_r * const.epsilon_0 / 100        # F/cm
screen_cm = np.sqrt(eps_cm * k_B * T / (const.e * carriers))
screen = screen_cm * 1e7                      # nm
field_factor = 1 + mean / (carriers * (1 + (k * screen)**2))

# Internal field: nonlinear Poisson and drift-diffusion equations.
# Angle theta = k*x, time in units of tau, densities in units of n_i.
points = 33
theta = 2 * np.pi * np.arange(points) / points
modes = np.fft.fftfreq(points) * points
first = np.real(np.fft.ifft(
    1j * modes[:, None] * np.fft.fft(np.eye(points), axis=0), axis=0))
second = first @ first
poisson = eps_cm * k_B * T * (k * 1e7)**2 / (const.e * n_i)


def potential(donors):
    """Solve Poisson's equation with Boltzmann carriers by Newton."""
    psi = np.arcsinh(donors / 2)
    for _ in range(30):
        residual = poisson * second @ psi - 2 * np.sinh(psi) + donors
        slope = poisson * second - np.diag(2 * np.cosh(psi))
        step = np.linalg.solve(slope, -residual)
        psi = psi + step
        if np.max(np.abs(step)) < 1e-11:
            return psi
    raise RuntimeError("Poisson iteration did not converge")


def e_time(amplitude, varying_D):
    """Time, in units of tau, for the fundamental to fall by e."""
    def change(_, donors):
        psi = potential(donors)
        ratio = np.exp(psi) * n_i / n0 if varying_D else 1.0
        return first @ (ratio * (first @ donors
                                 + donors * (first @ psi)))

    def reached(_, donors):
        fundamental = 2 * np.mean(donors * np.cos(theta))
        return fundamental - amplitude / n_i / np.e

    reached.terminal = True
    reached.direction = -1
    initial = (mean + amplitude * np.cos(theta)) / n_i
    run = solve_ivp(change, (0, 3), initial, events=reached,
                    rtol=1e-8, atol=1e-11)
    assert run.success and len(run.t_events[0]) == 1
    return run.t_events[0][0]


small_time = e_time(0.01 * mean, False)
assert abs(small_time * field_factor - 1) < 2e-4
field_time = e_time(amp0, False)
full_time = e_time(amp0, True)
assert abs(field_time * field_factor - 1) < 0.03
assert abs(full_time * field_factor - 1) < 0.03

# Finite migration length: slow eigenvalue of the two-species equations
# for fixed and mobile dopant, with the capture rate as unit
release = 1e-6
for length in (migration, 3 * migration):
    q2 = (k * length)**2
    rates = np.array([[-release, 1.0], [release, -(1.0 + q2)]])
    slow = np.min(np.abs(np.linalg.eigvals(rates)))
    assert abs(release * q2 / slow / (1 + q2) - 1) < 1e-5
migration_factor = 1 + (k * migration)**2

# End of the stack at depth 0, undoped silicon beyond it. The internal
# field is left out; it raises the loss after tau to about 3.1 % at
# 10 nm and about 0.05 % at 20 nm.
end_loss = {}
for depth in (period / 2, period):
    endless = kernel_profile(depth, tau)
    ended = kernel_profile(depth, tau, left_end=0.0)
    end_loss[depth] = 100 * (1 - ended / endless)
assert 0 < end_loss[period] < end_loss[period / 2]

degeneracy = 100 * n0 / (2**1.5 * N_c)

print(f"period L: {period:.0f} nm")
print(f"diffusivity D: {D_cm:.1e} cm^2/s")
print(f"diffusivity D: {D:.1e} nm^2/s")
print(f"wavenumber k: {k:.5f} nm^-1")
print(f"k squared: {k**2:.6f} nm^-2")
print(f"decay rate D k^2: {D * k**2:.4e} s^-1")
print(f"e-fold time tau, formula: {tau:.0f} s")
print(f"e-fold time tau, formula: {tau / 3600:.3f} h")
print(f"e-fold time, finite volumes: {tau_numeric / 3600:.3f} h")
print(f"L^2/D without 4 pi^2: {period**2 / D / 3600:.1f} h")
print(f"4 pi^2: {4 * np.pi**2:.2f}")
print(f"diffusion length sqrt(D tau): {np.sqrt(D * tau):.3f} nm")
print(f"half-amplitude time: {tau * np.log(2) / 3600:.3f} h")
print(f"mean doping: {mean:.2e} cm^-3")
print(f"initial amplitude: {amp0:.2e} cm^-3")
print(f"initial crest: {mean + amp0:.2e} cm^-3")
print(f"initial trough: {mean - amp0:.2e} cm^-3")
print(f"amplitude after 1 h: {amp0 * np.exp(-3600 / tau):.3e} cm^-3")
print(f"amplitude after tau: {amp0 / np.e:.3e} cm^-3")
print(f"amplitude after 2 tau: {amp0 / np.e**2:.3e} cm^-3")
print(f"crest after tau: {mean + amp0 / np.e:.3e} cm^-3")
print(f"trough after tau: {mean - amp0 / np.e:.3e} cm^-3")
print(f"rough Arrhenius prefactor: {prefactor:.1f} cm^2/s")
print(f"rough activation energy: {E_act:.2f} eV")
print(f"temperature for D, neutral term only: {T:.0f} K")
print(f"temperature error tried: {delta_T:.0f} K")
print(f"D ratio, hotter/nominal: {D_hot / D_cm:.3f}")
print(f"e-fold time when hotter: {tau_hot / 3600:.2f} h")
print(f"rough intrinsic density: {n_i:.1e} cm^-3")
print(f"relative permittivity: {eps_r:.1f}")
print(f"mean electron density n0: {n0:.2e} cm^-3")
print(f"carrier sum n0+p0: {carriers:.2e} cm^-3")
print(f"screening length: {screen:.2f} nm")
print(f"field rate factor, linear formula: {field_factor:.4f}")
print(f"field rate factor, small amplitude: {1 / small_time:.4f}")
print(f"e-fold time, field: {field_time * tau / 3600:.3f} h")
print(f"e-fold time, field, varying D: {full_time * tau / 3600:.3f} h")
print(f"trial migration length: {migration:.1f} nm")
print(f"migration time factor: {migration_factor:.4f}")
print(f"e-fold time, migration: {tau * migration_factor / 3600:.2f} h")
print(f"end loss at 10 nm after tau, no field: {end_loss[period / 2]:.2f} %")
print(f"end loss at 20 nm after tau, no field: {end_loss[period]:.1e} %")
print(f"rough density of states Nc: {N_c:.1e} cm^-3")
print(f"degeneracy correction: {degeneracy:.2f} %")
print("tests ok")
```

Running it gives:

```
period L: 20 nm
diffusivity D: 1.0e-17 cm^2/s
diffusivity D: 1.0e-03 nm^2/s
wavenumber k: 0.31416 nm^-1
k squared: 0.098696 nm^-2
decay rate D k^2: 9.8696e-05 s^-1
e-fold time tau, formula: 10132 s
e-fold time tau, formula: 2.814 h
e-fold time, finite volumes: 2.815 h
L^2/D without 4 pi^2: 111.1 h
4 pi^2: 39.48
diffusion length sqrt(D tau): 3.183 nm
half-amplitude time: 1.951 h
mean doping: 1.00e+18 cm^-3
initial amplitude: 5.00e+17 cm^-3
initial crest: 1.50e+18 cm^-3
initial trough: 5.00e+17 cm^-3
amplitude after 1 h: 3.505e+17 cm^-3
amplitude after tau: 1.839e+17 cm^-3
amplitude after 2 tau: 6.767e+16 cm^-3
crest after tau: 1.184e+18 cm^-3
trough after tau: 8.161e+17 cm^-3
rough Arrhenius prefactor: 0.2 cm^2/s
rough activation energy: 3.65 eV
temperature for D, neutral term only: 1128 K
temperature error tried: 10 K
D ratio, hotter/nominal: 1.391
e-fold time when hotter: 2.02 h
rough intrinsic density: 3.0e+18 cm^-3
relative permittivity: 11.7
mean electron density n0: 3.54e+18 cm^-3
carrier sum n0+p0: 6.08e+18 cm^-3
screening length: 3.22 nm
field rate factor, linear formula: 1.0814
field rate factor, small amplitude: 1.0814
e-fold time, field: 2.603 h
e-fold time, field, varying D: 2.603 h
trial migration length: 1.0 nm
migration time factor: 1.0987
e-fold time, migration: 3.09 h
end loss at 10 nm after tau, no field: 2.27 %
end loss at 20 nm after tau, no field: 5.5e-04 %
rough density of states Nc: 2.0e+20 cm^-3
degeneracy correction: 0.63 %
tests ok
```
